**End curvatures of a tightly wound frictionless scroll**

A round, tightly wound film of fixed length L and turn spacing h has least bending energy when its end radii r_i and r_o satisfy (1/r_i + 1/r_o)/2 = k, where k is the natural curvature. The program minimises the energy of an Archimedean spiral, using its exact length and curvature, and asserts that the end curvatures average to k; the largest deviation printed is 1.4e-08 k. It also asserts that the minimum is unique on a scanned range of radii for three film lengths, and that the sampled oval scrolls of equal length and turn number cost more energy. The contact pressure is compared with the energy cost of a thin spacer, and the hoop balance with the frictionless rod law. For a film 100 nm thick and 1 mm long with a natural radius of 5 µm, the output gives end radii of 3.93 and 6.88 µm and about 29.5 turns. Adhesion with a surface energy of 0.05 J/m² per face raises the mean curvature by about 1 %. For a friction coefficient μ of 0.001, friction can hold the mean curvature up to about 0.8 % of k away from k, so the law needs very slippery faces. This estimate uses the frictionless contact pressure and holds only while 2πμ times the number of turns is small. The 82 % printed for μ = 0.1 lies far outside that limit and is not a meaningful range.

## Program and output

```python
# RESULT UNDER TEST: a tightly wound, round, frictionless scroll of fixed length
# minimises its bending energy when its end curvatures satisfy
#     (1/r_i + 1/r_o)/2 = k.
# Symbols: r_i, r_o = inner and outer end radii of curvature; k = natural
# curvature; h = spacing of turns (= film thickness); L = film length;
# B = bending stiffness per width; E = bending energy per width.
# Tests use units with k = 1 and B = 1. The worked example uses SI inputs.
import numpy as np
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar


def integral(f, lo, hi):
    return quad(f, lo, hi, epsabs=1e-13, epsrel=1e-12, limit=200)[0]


def energy_formula(ri, ro, h):
    return np.pi / h * (np.log(ro / ri) - 2 * (ro - ri) + (ro**2 - ri**2) / 2)


def outer_radius(ri, L, h):
    return np.sqrt(ri**2 + L * h / np.pi)


def optimum(L, h):
    """End radii from the derived one-parameter solution."""
    load = L * h / np.pi
    d = brentq(lambda x: 4 * x - load * (1 - x * x)**2, 0, 1, xtol=1e-15)
    return 1 / (1 + d), 1 / (1 - d), d


def pressure_formula(r, ri, ro, h):
    return (1 / ri - 1 / r) * (1 / r - 1 / ro) / (2 * h)


def involute(phi, a):
    return np.array([a * (phi * np.sin(phi) + np.cos(phi)),
                     a * (np.sin(phi) - phi * np.cos(phi))])


def outward(phi):
    return np.array([np.sin(phi), -np.cos(phi)])


h = 0.05
a = h / (2 * np.pi)

# Geometry: the next turn lies at distance h along the normal.
for phi in (90.0, 123.4, 200.0):
    gap = involute(phi + 2 * np.pi, a) - involute(phi, a)
    assert np.allclose(gap, h * outward(phi), atol=1e-10)

# Length and energy of an explicit polygon against the closed forms.
ri, ro = 0.8, 1.7
pts = involute(np.linspace(ri / a, ro / a, 40001), a)
seg = np.diff(pts, axis=1)
seg_len = np.hypot(seg[0], seg[1])
cross = seg[0, :-1] * seg[1, 1:] - seg[1, :-1] * seg[0, 1:]
dot = np.sum(seg[:, :-1] * seg[:, 1:], axis=0)
cell = (seg_len[:-1] + seg_len[1:]) / 2
curvature = np.arctan2(cross, dot) / cell
E_polygon = 0.5 * np.sum((curvature - 1)**2 * cell)
assert abs(seg_len.sum() / (np.pi * (ro**2 - ri**2) / h) - 1) < 1e-5
# The polygon sum omits half a cell at each end, hence the tolerance.
assert abs(E_polygon / energy_formula(ri, ro, h) - 1) < 1e-3

# Independent curve: Archimedean spiral with exact length and curvature.


def arch_length(r):
    return (r * np.sqrt(r * r + a * a) + a * a * np.arcsinh(r / a)) / (2 * a)


def arch_curv(r):
    return (r * r + 2 * a * a) / (r * r + a * a)**1.5


def arch_outer(r_in, L):
    return brentq(lambda r: arch_length(r) - arch_length(r_in) - L,
                  r_in, 50, xtol=1e-13)


def arch_energy(r_in, L):
    return integral(lambda r: 0.5 * (arch_curv(r) - 1)**2
                    * np.sqrt(r * r + a * a) / a, r_in, arch_outer(r_in, L))


worst_mean = 0.0
for load in (0.5, 3.0, 30.0):
    L = load * np.pi / h
    res = minimize_scalar(arch_energy, bounds=(0.3, 2.0), args=(L,),
                          method="bounded", options={"xatol": 1e-9})
    r_out = arch_outer(res.x, L)
    mean = (arch_curv(res.x) + arch_curv(r_out)) / 2
    worst_mean = max(worst_mean, abs(mean - 1))
    assert abs(mean - 1) < 1e-5
    ri_f, ro_f, _ = optimum(L, h)
    # The two spirals differ by terms of order (a/r)^2.
    assert abs(res.x - ri_f) < 1e-3 and abs(r_out - ro_f) < 2e-3
    # One descent, then one ascent: a single minimum on the scanned radii.
    grid = np.geomspace(0.02, 50, 3000)
    slope = np.sign(np.diff(energy_formula(grid, outer_radius(grid, L, h), h)))
    assert slope[0] < 0 < slope[-1] and np.count_nonzero(np.diff(slope)) == 1

# Short-film and long-film limits.
assert abs(optimum(0.001 * np.pi / h, h)[2] / (0.001 / 4) - 1) < 1e-3
assert 0.5 < optimum(1e6 * np.pi / h, h)[0] < 0.501

# Energy change when length ds moves from the inner to the outer end.


def ring_energy(lo, hi):
    return np.pi / h * integral(lambda r: (1 / r - 1)**2 * r, lo, hi)


ri, ro, ds = 0.7, 1.9, 1e-3


def moved(s):
    return ring_energy(np.sqrt(ri**2 + s * h / np.pi),
                       np.sqrt(ro**2 + s * h / np.pi))


force = (moved(ds) - moved(-ds)) / (2 * ds)
assert abs(force - 0.5 * ((1 / ro - 1)**2 - (1 / ri - 1)**2)) < 1e-6

# The sampled oval touching scrolls of equal length and turn number cost more.
h_thin = 0.02
a_thin = h_thin / (2 * np.pi)
phi = 0.8 / a_thin + np.linspace(0, 2 * np.pi * 30, 30 * 400 + 1)
rho_round = a_thin * phi
E_round = trapezoid(0.5 * (1 / rho_round - 1)**2 * rho_round, phi)
for mode in (2, 3):
    for phase in np.linspace(0, 2 * np.pi, 8, endpoint=False):
        rho = rho_round + 0.1 * np.cos(mode * phi + phase)
        one = slice(0, 401)
        step = np.array([trapezoid(rho[one] * np.cos(phi[one]), phi[one]),
                         trapezoid(rho[one] * np.sin(phi[one]), phi[one])])
        assert np.allclose(step, h_thin * outward(phi[0]), atol=1e-5)
        assert abs(trapezoid(rho - rho_round, phi)) < 1e-8
        assert trapezoid(0.5 * (1 / rho - 1)**2 * rho, phi) > E_round

# Contact pressure from the energy cost of a spacer of thickness g.
L = 3.0 * np.pi / h
ri, ro, delta = optimum(L, h)


def spacer_energy(g, r1):
    def total(x):
        out = np.sqrt(x * x + L * h / np.pi + (r1 + g)**2 - r1**2)
        return ring_energy(x, r1) + ring_energy(r1 + g, out)
    return minimize_scalar(total, bounds=(0.4, 0.95 * r1), method="bounded",
                           options={"xatol": 1e-9}).fun


for r1 in (0.85, 1.0, 1.4):
    g = 1e-3
    P_num = (spacer_energy(g, r1) - spacer_energy(-g, r1)) / (4 * np.pi * r1 * g)
    assert abs(P_num / pressure_formula(r1, ri, ro, h) - 1) < 1e-3
rr = np.linspace(ri, ro, 20001)
PP = pressure_formula(rr, ri, ro, h)
assert PP.min() > -1e-12 and abs(rr[PP.argmax()] - 1) < 1e-3
assert abs(PP.max() / ((1 / ri - 1 / ro)**2 / (8 * h)) - 1) < 1e-6

# Hoop balance must reproduce the frictionless rod law.
for r in np.linspace(ri * 1.05, ro * 0.95, 7):
    e = 1e-5
    tension = -h * ((r + e) * pressure_formula(r + e, ri, ro, h)
                    - (r - e) * pressure_formula(r - e, ri, ro, h)) / (2 * e)
    assert abs(tension + 0.5 / r**2 - 0.5 / (ri * ro)) < 1e-7

# Slip of touching faces when the film slides by ds along the spiral.
ds, phi0 = 1e-5, 1 / a


def face(phi_mid, side):
    return involute(phi_mid, a) + side * h / 2 * outward(phi_mid)


p_in = face(phi0 + ds / (a * phi0), 1)
phi1 = phi0 + 2 * np.pi
p_out = face(phi1 + ds / (a * phi1), -1)
slip = np.dot(p_in - p_out, [np.cos(phi0), np.sin(phi0)])
assert abs(slip / (ds * h) - 1) < h  # corrections are of order h/r

# ---------------- worked example, SI inputs ----------------
young, poisson = 100e9, 0.3
t, R_nat, length = 100e-9, 5e-6, 1e-3
gamma = 0.05
k = 1 / R_nat
B = young * t**3 / (12 * (1 - poisson**2))
hh, LL = t * k, length * k
ri, ro, delta = optimum(LL, hh)
turns = (ro - ri) / hh
assert turns > 1
E_unit = B * k * 1e6          # converts reduced energy to uJ/m
E_min = energy_formula(ri, ro, hh)
E_in = energy_formula(1.0, outer_radius(1.0, LL, hh), hh)
ri_small = np.sqrt(1 - LL * hh / np.pi) if LL * hh < np.pi else None
best = minimize_scalar(lambda x: energy_formula(x, outer_radius(x, LL, hh), hh),
                       bounds=(0.3, 2), method="bounded",
                       options={"xatol": 1e-10})
assert abs(best.x - ri) < 1e-5 and E_min < E_in
# Second naive winding: mean radius, not mean curvature, set to 1/k.
half = LL * hh / np.pi / 4
E_mid = energy_formula(1 - half, 1 + half, hh)
assert E_min < E_mid
P_max = B * k**3 * pressure_formula(1.0, ri, ro, hh)
turn_mean = (1 / (ri + hh / 2) + 1 / (ro - hh / 2)) / 2

# Surface energy of the two exposed faces.
g_red = gamma / (B * k**2)
stick = minimize_scalar(
    lambda x: energy_formula(x, outer_radius(x, LL, hh), hh)
    + 2 * np.pi * g_red * (x + outer_radius(x, LL, hh)),
    bounds=(0.3, 2), method="bounded", options={"xatol": 1e-10})
si, so = stick.x, outer_radius(stick.x, LL, hh)
shift_adh = (1 / si + 1 / so) / 2 - 1
assert abs(shift_adh - g_red * hh * (so + si) / (so - si)) < 1e-5

# Friction: half-width of the sticking range of the mean curvature, per mu.
# Uses the frictionless pressure, so it holds only for 2 pi mu turns << 1.
P_int = integral(lambda r: pressure_formula(r, ri, ro, hh), ri, ro)
band = 2 * np.pi * P_int / (1 / ri - 1 / ro)

um = R_nat * 1e6
print("TESTS (units of k)")
print(f"largest |mean end curvature - k|, Archimedean: {worst_mean:.1e}")
print("INPUTS")
print(f"film thickness = turn spacing h: {t*1e9:.0f} nm")
print(f"natural radius 1/k: {um:.2f} um; k: {k*1e-6:.4f} 1/um")
print(f"film length L: {length*1e3:.2f} mm")
print(f"Young modulus: {young/1e9:.0f} GPa; Poisson ratio: {poisson:.2f}")
print(f"bending stiffness B: {B*1e12:.3f} pN m (per width: N m^2/m)")
print("OPTIMAL SCROLL")
print(f"L h k^2/pi: {LL*hh/np.pi:.4f} (dimensionless)")
print(f"delta: {delta:.4f} (dimensionless)")
print(f"inner end radius: {ri*um:.3f} um")
print(f"outer end radius: {ro*um:.3f} um")
print(f"inner end curvature: {k*1e-6/ri:.4f} 1/um")
print(f"outer end curvature: {k*1e-6/ro:.4f} 1/um")
print(f"mean of end curvatures: {k*1e-6*(1/ri+1/ro)/2:.4f} 1/um")
print(f"same mean from whole end turns: {k*1e-6*turn_mean:.4f} 1/um")
print(f"number of turns: {turns:.2f}")
print(f"h / inner radius: {hh/ri:.4f}")
print("BENDING ENERGY PER WIDTH")
print(f"optimum: {E_min*E_unit:.3f} uJ/m")
print(f"inner radius set to 1/k: {E_in*E_unit:.3f} uJ/m")
print(f"mean end radius set to 1/k: {E_mid*E_unit:.3f} uJ/m")
print(f"end radii of that winding: {(1-half)*um:.3f}, {(1+half)*um:.3f} um")
print("CONTACT AND NEGLECTED EFFECTS")
print(f"peak contact pressure (at r = 1/k): {P_max/1e3:.2f} kPa")
print(f"peak pressure / Young modulus: {P_max/young:.1e}")
print(f"largest bending strain h/(2 r_i): {100*hh/(2*ri):.2f} %")
print(f"assumed surface energy per face: {gamma:.3f} J/m^2")
print(f"adhesion shift of mean curvature: {100*shift_adh:+.2f} % of k")
print(f"end radii with adhesion: {si*um:.3f}, {so*um:.3f} um")
print(f"friction sticking half-width / (mu k), small mu only: {band:.3f}")
for mu in (0.001, 0.1):
    print(f"  small-mu formula at mu = {mu:.3f}: {100*mu*band:.2f} % of k")
print(f"mu for a half-width of 1 % of k: {0.01/band:.5f}")
print("finished without a failed check")
```

Running it gives:

```
TESTS (units of k)
largest |mean end curvature - k|, Archimedean: 1.4e-08
INPUTS
film thickness = turn spacing h: 100 nm
natural radius 1/k: 5.00 um; k: 0.2000 1/um
film length L: 1.00 mm
Young modulus: 100 GPa; Poisson ratio: 0.30
bending stiffness B: 9.158 pN m (per width: N m^2/m)
OPTIMAL SCROLL
L h k^2/pi: 1.2732 (dimensionless)
delta: 0.2727 (dimensionless)
inner end radius: 3.929 um
outer end radius: 6.875 um
inner end curvature: 0.2545 1/um
outer end curvature: 0.1455 1/um
mean of end curvatures: 0.2000 1/um
same mean from whole end turns: 0.1989 1/um
number of turns: 29.46
h / inner radius: 0.0255
BENDING ENERGY PER WIDTH
optimum: 5.087 uJ/m
inner radius set to 1/k: 9.140 uJ/m
mean end radius set to 1/k: 6.591 uJ/m
end radii of that winding: 3.408, 6.592 um
CONTACT AND NEGLECTED EFFECTS
peak contact pressure (at r = 1/k): 136.22 kPa
peak pressure / Young modulus: 1.4e-06
largest bending strain h/(2 r_i): 1.27 %
assumed surface energy per face: 0.050 J/m^2
adhesion shift of mean curvature: +0.99 % of k
end radii with adhesion: 3.878, 6.846 um
friction sticking half-width / (mu k), small mu only: 8.156
  small-mu formula at mu = 0.001: 0.82 % of k
  small-mu formula at mu = 0.100: 81.56 % of k
mu for a half-width of 1 % of k: 0.00123
finished without a failed check
```
